# Eigenphase Sum and Avoided Crossings at an Isolated Multichannel Resonance: a numerical check

```python
# Result under test: a discrete state (energy EPS) coupled to open channels adds
# to the eigenphase sum of the S matrix the phase
#     pi/2 + arctan(2 (E - E_r) / Gamma_r),
# which rises by pi, while the single eigenphases avoid crossing each other.
# Model: s-wave channels u_j(r), square wells of radius RADIUS, electron mass.
#   inner    : potential matrix for r < RADIUS, thresholds included (eV)
#   coupling : <discrete state|V|r, channel j> for r < RADIUS (eV nm^-1/2)
#   S0, w, F : background S matrix, couplings to energy-normalized waves, and
#              self-energy F = Delta - i Gamma/2 of the discrete state
# Road 1: diagonalize the complete inner Hamiltonian and match at RADIUS.
# Road 2: closed-form waves without the discrete state, then derived formulas.
import numpy as np
from numpy.polynomial import legendre
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar, newton

PI = np.pi
BETA = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m in eV nm^2
RADIUS = 0.5                                        # nm
EPS = 3.0                                           # eV
THRESHOLDS = np.array([0.0, 1.0])                   # eV
INNER = np.array([[-5.0, 0.2], [0.2, -1.0]])        # eV
COUPLING = np.array([0.3, 0.5])                     # eV nm^-1/2
HALF_WINDOW = 20                                    # in units of the width
OFFSETS = np.linspace(-HALF_WINDOW, HALF_WINDOW, 4001)


def waves(energy):
    """Wave numbers, outgoing and incoming waves at the matching radius."""
    k = np.sqrt((energy - THRESHOLDS) / BETA + 0j)
    return (k, np.exp(1j * k * RADIUS) / np.sqrt(k),
            np.exp(-1j * k * RADIUS) / np.sqrt(k))


def matching(energy, r_matrix):
    """Matrices with left @ S = right, from u = r_matrix @ u' at RADIUS."""
    k, out, inc = waves(energy)
    left = np.diag(out) - r_matrix * (1j * k * out)
    right = np.diag(inc) + r_matrix * (1j * k * inc)
    return left, right


def inner_levels(inner, coupling, size=18):
    """Eigenvalues and surface amplitudes of the complete inner Hamiltonian."""
    nodes, weights = legendre.leggauss(48)
    r = RADIUS * (nodes + 1) / 2
    root = np.sqrt(RADIUS * weights / 2)
    poly = legendre.legvander(nodes, size - 1)
    dpoly = legendre.legval(nodes, legendre.legder(np.eye(size))).T
    f = r[:, None] * poly
    df = poly + r[:, None] * dpoly * 2 / RADIUS
    ortho, triangle = np.linalg.qr(root[:, None] * f)
    to_ortho = np.linalg.inv(triangle)
    df = root[:, None] * (df @ to_ortho)
    surface = RADIUS * np.ones(size) @ to_ortho
    integral = root @ ortho
    n = len(coupling)
    h = np.zeros((n * size + 1, n * size + 1))
    h[:-1, :-1] = (np.kron(np.eye(n), BETA * df.T @ df)
                   + np.kron(inner, np.eye(size)))
    h[-1, :-1] = h[:-1, -1] = np.kron(coupling, integral)
    h[-1, -1] = EPS
    levels, vectors = np.linalg.eigh(h)
    amplitudes = np.kron(np.eye(n), surface[None, :]) @ vectors[:-1]
    return levels, amplitudes


def full_matching(energy, levels, amplitudes):
    r_matrix = BETA * (amplitudes / (levels - energy)) @ amplitudes.T
    return matching(energy, r_matrix)


def full_s(energy, levels, amplitudes):
    return np.linalg.solve(*full_matching(energy, levels, amplitudes))


def background(energy, inner, coupling):
    """S0, w and F from closed-form waves without the discrete state."""
    mu, rot = np.linalg.eigh(inner)
    h = rot.T @ coupling
    q = np.sqrt((energy - mu) / BETA + 0j)
    k, out, inc = waves(energy)
    sin, cos = np.sin(q * RADIUS), np.cos(q * RADIUS)
    s0 = np.linalg.solve(*matching(energy, (rot * (sin / cos / q)) @ rot.T))
    edge = rot.T @ (np.diag(inc) - out[:, None] * s0)
    w = 0.5j / np.sqrt(PI * BETA) * ((h * (1 - cos) / (q * sin)) @ edge)
    # outgoing solution chi of (E - H_P) chi = V|discrete state>
    p = h / (BETA * q**2)
    lhs = rot * (q * cos) - (1j * k)[:, None] * rot * sin
    rhs = 1j * k * (rot @ (p * (1 - cos))) - rot @ (p * q * sin)
    a = np.linalg.solve(lhs, rhs)
    self_energy = h @ (a * (1 - cos) / q + p * (RADIUS - sin / q))
    return s0, w, self_energy


def eigenchannels(s):
    values, vectors = np.linalg.eig(s)
    phases = (np.angle(values) / 2) % PI
    order = np.argsort(phases)
    return phases[order], vectors[:, order]


def follow(matrices):
    """Eigenphases followed continuously along a list of S matrices."""
    paths = []
    for s in matrices:
        raw = np.sort((np.angle(np.linalg.eigvals(s)) / 2) % PI)
        if paths:
            n = len(raw)
            ladder = np.concatenate([raw + m * PI for m in range(-1, 3)])
            choices = [ladder[i:i + n] for i in range(3 * n + 1)]
            raw = min(choices, key=lambda c: np.abs(c - paths[-1]).sum())
        paths.append(raw)
    return np.array(paths)


def phase_sum(matrices):
    return 0.5 * np.unwrap(np.angle(np.linalg.det(np.array(matrices))))


def locate(inner, coupling):
    """E_r, 1 - Delta'(E_r) and Gamma_r from the self-energy."""
    def mismatch(e):
        return e - EPS - background(e, inner, coupling)[2].real
    centre = brentq(mismatch, EPS - 0.3, EPS + 0.3, xtol=1e-13)
    step = 1e-4
    slope = (mismatch(centre + step) - mismatch(centre - step)) / (2 * step)
    width = -2 * background(centre, inner, coupling)[2].imag / slope
    return centre, slope, width


def resonant_sum(full, back, guess):
    """Full minus background eigenphase sum, multiple of pi fixed by guess."""
    res = phase_sum(full) - phase_sum(back)
    return res - PI * np.round((res[0] - guess) / PI)


def closest_approach(energies, levels, amplitudes):
    """Energy and size of the smallest eigenphase gap, counted modulo pi."""
    def gap(e):
        ph = np.angle(np.linalg.eigvals(full_s(e, levels, amplitudes))) / 2
        d = (ph[1] - ph[0]) % PI
        return min(d, PI - d)
    i = int(np.argmin([gap(e) for e in energies]))
    assert 0 < i < len(energies) - 1
    step = energies[1] - energies[0]
    best = minimize_scalar(lambda d: gap(energies[i] + d), method="bounded",
                           bounds=(-step, step), options={"xatol": 1e-12})
    return energies[i] + best.x, best.fun


breit_wigner = PI / 2 + np.arctan(2 * OFFSETS)

# ---------- worked example: both roads over the whole window ----------
levels, amplitudes = inner_levels(INNER, COUPLING)
e_r, slope, width = locate(INNER, COUPLING)
energies = e_r + OFFSETS * width
full = [full_s(e, levels, amplitudes) for e in energies]
parts = [background(e, INNER, COUPLING) for e in energies]
back = [p[0] for p in parts]
w = np.array([p[1] for p in parts])
F = np.array([p[2] for p in parts])
gamma = -2 * F.imag
detuning = energies - EPS - F.real

# golden-rule width against the imaginary part of the self-energy
assert np.max(np.abs(2 * PI * np.sum(np.abs(w)**2, axis=1) - gamma)) < 1e-10
# time-reversal relation between couplings and background S matrix
assert max(np.abs(v - s0 @ v.conj()).max() for v, s0 in zip(w, back)) < 1e-10
# rank-one form of the S matrix against the diagonalization
s_error = max(np.abs(s - s0 + 2j * PI * np.outer(v, v) / (e - EPS - f)).max()
              for s, s0, v, e, f in zip(full, back, w, energies, F))
assert s_error < 1e-6

# eigenphase sum: exact law, then isolated Breit-Wigner law
res_sum = resonant_sum(full, back, breit_wigner[0])
exact_error = np.max(np.abs(res_sum - PI / 2 - np.arctan(2 * detuning / gamma)))
bw_error = np.max(np.abs(res_sum - breit_wigner))
assert exact_error < 1e-6
assert bw_error < 0.02

# complex pole of the diagonalized problem against E_r and Gamma_r
def inverse_det_s(z):
    left, right = full_matching(z, levels, amplitudes)
    return np.linalg.det(left) / np.linalg.det(right)

pole = newton(inverse_det_s, e_r - 0.4j * width, x1=e_r - 0.6j * width,
              tol=1e-11)
assert abs(pole - EPS - background(pole, INNER, COUPLING)[2]) < 1e-8
assert abs(pole - (e_r - 0.5j * width)) < 0.02 * width

# half the coupling: a narrower resonance obeys the isolated law better
e_half, _, width_half = locate(INNER, COUPLING / 2)
lev_half = inner_levels(INNER, COUPLING / 2)
grid_half = e_half + OFFSETS * width_half
res_half = resonant_sum([full_s(e, *lev_half) for e in grid_half],
                        [background(e, INNER, COUPLING / 2)[0]
                         for e in grid_half], breit_wigner[0])
bw_error_half = np.max(np.abs(res_half - breit_wigner))
assert bw_error_half < 0.4 * bw_error

# ---------- individual eigenphases ----------
paths = follow(full)
channels = [eigenchannels(s0) for s0 in back]
phase0 = np.array([c[0] for c in channels])
partial = np.array([2 * PI * np.abs(c[1].conj().T @ v)**2
                    for c, v in zip(channels, w)])
# secular equation; its residual is converted into an error of the phase
secular_error = 0.0
for i in range(2):
    d = phase0 - paths[:, [i]]
    residual = detuning - 0.5 * np.sum(partial / np.tan(d), axis=1)
    stiffness = 0.5 * np.sum(partial / np.sin(d)**2, axis=1)
    secular_error = max(secular_error, np.max(np.abs(residual / stiffness)))
assert secular_error < 1e-6

# law for the gap between the two eigenphases
theta = phase0[:, 1] - phase0[:, 0]
contrast = (partial[:, 0] - partial[:, 1]) / gamma
gap_law = (np.cos(theta) * np.cos(res_sum)
           + contrast * np.sin(theta) * np.sin(res_sum))
assert np.max(np.abs(np.cos(paths[:, 1] - paths[:, 0]) - gap_law)) < 1e-6

# closest approach, predicted with parameters frozen at E_r
mid = len(OFFSETS) // 2
e_close, gap_close = closest_approach(energies, levels, amplitudes)
gap_pred = np.arcsin(2 * np.sqrt(partial[mid].prod()) / gamma[mid]
                     * np.sin(theta[mid]))
offset_pred = -0.5 / (contrast[mid] * np.tan(theta[mid]))
offset_close = (e_close - e_r) / width
assert abs(gap_close / gap_pred - 1) < 0.03
assert abs(offset_close - offset_pred) < 0.05

# neither eigenphase alone carries the full rise
rises = paths[-1] - paths[0]
assert rises.max() < 3.0 and rises.min() > 0.1

# eigenvectors: weight of the lower eigenphase on the background eigenchannels
def lower_weights(i):
    phases, vectors = eigenchannels(full[i])
    j = np.argmin(np.abs(np.sin(phases - paths[i, 0])))
    weights = np.abs(channels[i][1].conj().T @ vectors[:, j])**2
    law = partial[i] / np.sin(phase0[i] - phases[j])**2
    assert np.allclose(weights, law / law.sum(), atol=1e-5)
    return weights

i_close = int(np.argmin(np.abs(energies - e_close)))
weights = [lower_weights(i) for i in (0, i_close, len(OFFSETS) - 1)]

# one channel decoupled from everything: the eigenphases really cross
inner_free, coupling_free = np.diag(np.diag(INNER)), COUPLING * [0, 1]
e_free, _, width_free = locate(inner_free, coupling_free)
_, gap_free = closest_approach(e_free + OFFSETS * width_free,
                               *inner_levels(inner_free, coupling_free))
assert gap_free < 1e-4 < 0.1 < gap_close

# ---------- constant background, total width 1 ----------
s_grid = np.linspace(1e-3, PI - 1e-3, 2000)

def constant_background(phases, widths):
    d, g = np.exp(1j * np.array(phases)), np.sqrt(widths)
    return [np.diag(d**2) - 1j * np.outer(d * g, d * g) / (x + 0.5j)
            for x in -0.5 / np.tan(s_grid)]

start4 = np.array([0.3, 0.9, 1.6, 2.6])
paths4 = follow(constant_background(start4, [0.4, 0.1, 0.3, 0.2]))
assert np.all(np.diff(paths4, axis=0) > 0)
assert np.allclose(paths4[0], start4, atol=2e-3)
assert np.allclose(paths4[-1], np.append(start4[1:], start4[0] + PI), atol=2e-3)
# equal widths: the gap changes monotonically, with no local closest approach
equal = follow(constant_background([0.4, 1.2], [0.5, 0.5]))
assert np.all(np.diff(equal[:, 1] - equal[:, 0]) > 0)

# ---------- output ----------
print(f"hbar^2/2m = {BETA:.7f} eV nm^2")
print(f"well radius = {RADIUS} nm")
print(f"thresholds = {THRESHOLDS[0]}, {THRESHOLDS[1]} eV")
print(f"inner potentials 11, 22, 12 = {INNER[0,0]}, {INNER[1,1]}, {INNER[0,1]} eV")
print(f"couplings 1, 2 = {COUPLING[0]}, {COUPLING[1]} eV nm^-1/2")
print(f"discrete state energy = {EPS} eV")
print(f"shift Delta(E_r) = {F[mid].real:.6f} eV")
print(f"E_r = {e_r:.6f} eV = {e_r * sc.e:.5e} J")
print(f"Gamma(E_r) = {gamma[mid]:.7f} eV")
print(f"1 - Delta'(E_r) = {slope:.6f}")
print(f"Gamma_r = {width:.7f} eV = {width * sc.e:.5e} J")
print(f"pole: real part = {pole.real:.6f} eV")
print(f"pole: -2 x imaginary part = {-2 * pole.imag:.7f} eV")
print(f"background eigenphases at E_r = {phase0[mid,0]:.4f}, {phase0[mid,1]:.4f} rad")
print(f"their difference theta = {theta[mid]:.4f} rad")
print(f"partial widths at E_r = {partial[mid,0]:.7f}, {partial[mid,1]:.7f} eV")
print("columns: (E-E_r)/Gamma_r, lower, upper eigenphase (rad),")
print("  resonant part of the sum (rad), Breit-Wigner (rad)")
for x in (-20, -5, -1, -0.5, 0, 0.5, 1, 5, 20):
    i = int(np.argmin(np.abs(OFFSETS - x)))
    print(f"{x:6.1f} {paths[i,0]:8.4f} {paths[i,1]:8.4f}"
          f" {res_sum[i]:8.4f} {breit_wigner[i]:8.4f}")
print(f"window = +-{HALF_WINDOW} Gamma_r")
print(f"rise of lower eigenphase = {rises[0]:.4f} rad")
print(f"rise of upper eigenphase = {rises[1]:.4f} rad")
print(f"rise of eigenphase sum = {rises.sum():.4f} rad")
back_sum = phase_sum(back)
print(f"change of background sum = {back_sum[-1] - back_sum[0]:.4f} rad")
print(f"rise of resonant part = {res_sum[-1] - res_sum[0]:.4f} rad")
print(f"2 arctan(2n), n = {HALF_WINDOW}: {2 * np.arctan(2 * HALF_WINDOW):.4f} rad")
print(f"pi = {PI:.4f} rad")
print(f"largest error of exact sum law = {exact_error:.1e} rad")
print(f"largest error of Breit-Wigner law = {bw_error:.5f} rad")
print(f"half coupling: Gamma_r = {width_half:.7f} eV")
print(f"half coupling: Breit-Wigner error = {bw_error_half:.5f} rad")
print(f"smallest gap: computed = {gap_close:.4f} rad")
print(f"smallest gap: predicted = {gap_pred:.4f} rad")
print(f"its (E-E_r)/Gamma_r: computed = {offset_close:.4f}")
print(f"its (E-E_r)/Gamma_r: predicted = {offset_pred:.4f}")
print(f"smallest gap, channel 1 decoupled = {gap_free:.1e} rad")
print("lower eigenphase, weights on lower and upper background eigenchannel:")
for name, pair in zip(("window start", "grid energy nearest the smallest gap", "window end"), weights):
    print(f"  {name}: {pair[0]:.4f}, {pair[1]:.4f}")
print("all tests passed")
```

It prints:

```
hbar^2/2m = 0.0380998 eV nm^2
well radius = 0.5 nm
thresholds = 0.0, 1.0 eV
inner potentials 11, 22, 12 = -5.0, -1.0, 0.2 eV
couplings 1, 2 = 0.3, 0.5 eV nm^-1/2
discrete state energy = 3.0 eV
shift Delta(E_r) = 0.046403 eV
E_r = 3.046403 eV = 4.88088e-19 J
Gamma(E_r) = 0.0054281 eV
1 - Delta'(E_r) = 1.019912
Gamma_r = 0.0053221 eV = 8.52698e-22 J
pole: real part = 3.046421 eV
pole: -2 x imaginary part = 0.0053217 eV
background eigenphases at E_r = 1.6225, 2.5645 rad
their difference theta = 0.9420 rad
partial widths at E_r = 0.0052360, 0.0001921 eV
columns: (E-E_r)/Gamma_r, lower, upper eigenphase (rad),
  resonant part of the sum (rad), Breit-Wigner (rad)
 -20.0   1.6732   2.5875   0.0328   0.0250
  -5.0   1.7305   2.5733   0.1066   0.0997
  -1.0   2.0664   2.5917   0.4691   0.4636
  -0.5   2.3269   2.6499   0.7888   0.7854
   0.0   2.5186   3.2391   1.5708   1.5708
   0.5   2.5433   4.0023   2.3596   2.3562
   1.0   2.5502   4.3182   2.6834   2.6779
   5.0   2.5558   4.6695   3.0484   3.0419
  20.0   2.5443   4.7253   3.1225   3.1166
window = +-20 Gamma_r
rise of lower eigenphase = 0.8711 rad
rise of upper eigenphase = 2.1378 rad
rise of eigenphase sum = 3.0090 rad
change of background sum = -0.0807 rad
rise of resonant part = 3.0897 rad
2 arctan(2n), n = 20: 3.0916 rad
pi = 3.1416 rad
largest error of exact sum law = 4.7e-11 rad
largest error of Breit-Wigner law = 0.00782 rad
half coupling: Gamma_r = 0.0014755 eV
half coupling: Breit-Wigner error = 0.00196 rad
smallest gap: computed = 0.3017 rad
smallest gap: predicted = 0.3035 rad
its (E-E_r)/Gamma_r: computed = -0.3940
its (E-E_r)/Gamma_r: predicted = -0.3914
smallest gap, channel 1 decoupled = 2.5e-11 rad
lower eigenphase, weights on lower and upper background eigenchannel:
  window start: 1.0000, 0.0000
  grid energy nearest the smallest gap: 0.6069, 0.3931
  window end: 0.0000, 1.0000
all tests passed
```
